# Why ladder vertex corrections yield the transport time and diffusion pole: a program that tests the result

```python
# Result under test: with a self-consistent Born self-energy Sigma = W*G and a
# ladder built from the same disorder correlator W, the density correlator for
# weak disorder and small q and w (q v tau_tr << 1, w tau_tr << 1) is
#   S(q, w) = 2 pi N / (D q^2 - i w),   D = v^2 tau_tr / 2  (two dimensions),
#   1/tau_tr = 2 pi N <W(theta) (1 - cos theta)>,  1/tau = 2 pi N <W(theta)>.
# N: density of states per spin; v: Fermi velocity; G: averaged propagator;
# R, A: retarded, advanced; hbar = 1 except in the SI example.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

# ---------- energy integrals of propagator pairs (units of 1/tau) ----------
freq, doppler = 0.3, 0.7          # w*tau and v*q*cos(phi)*tau


def g_ret(x):
    return 1 / (freq - x - doppler / 2 + 0.5j)


def g_adv(x):
    return 1 / (-x + doppler / 2 - 0.5j)


def g_ret_minus(x):
    return 1 / (-x + doppler / 2 + 0.5j)


def complex_integral(f):
    re = quad(lambda x: f(x).real, -np.inf, np.inf, limit=300)[0]
    im = quad(lambda x: f(x).imag, -np.inf, np.inf, limit=300)[0]
    return re + 1j * im


pair_ra = complex_integral(lambda x: g_ret(x) * g_adv(x))
pair_rr = complex_integral(lambda x: g_ret(x) * g_ret_minus(x))
assert abs(pair_ra - 2 * np.pi / (1 - 1j * freq + 1j * doppler)) < 1e-5
assert abs(pair_rr) < 1e-5

# ---------- square lattice, hopping t = 1, correlated disorder ----------
n_grid = 200
w_site, w_neighbor = 1.5, 0.25    # disorder correlator in real space, t^2
energy = -1.5
k_line = 2 * np.pi * np.arange(n_grid) / n_grid
kx, ky = np.meshgrid(k_line, k_line, indexing="ij")
phases = [np.ones_like(kx) + 0j, np.exp(1j * kx), np.exp(-1j * kx),
          np.exp(1j * ky), np.exp(-1j * ky)]
rungs = np.array([w_site] + 4 * [w_neighbor])


def band(px, py):
    return -2 * (np.cos(px) + np.cos(py))


def propagator(px, py, en, sigma):
    self_energy = sigma[0] + sigma[1] * (np.cos(px) + np.cos(py))
    return 1 / (en - band(px, py) - self_energy)


def self_consistent_born(en):
    sigma = np.array([-0.5j, 0j])
    for _ in range(600):
        g = propagator(kx, ky, en, sigma)
        new = np.array([w_site * g.mean(),
                        2 * w_neighbor * (g * np.cos(kx)).mean()])
        change = np.abs(new - sigma).max()
        sigma = 0.3 * sigma + 0.7 * new
        if change < 1e-13:
            break
    assert change < 1e-11
    return sigma


def ladder(pair, source):
    """Solve x = pair*(source + W x); W is a sum of five plane-wave terms."""
    rhs = np.array([(p.conj() * pair * source).mean() for p in phases])
    mat = np.array([[(p.conj() * pair * r).mean() for r in phases]
                    for p in phases]) * rungs
    amp = np.linalg.lstsq(np.eye(5) - mat, rhs, rcond=1e-9)[0]
    return pair * (source + sum(w * p * a
                                for w, p, a in zip(rungs, phases, amp)))


sigma_e = self_consistent_born(energy)


def shifted_pair(q, w):
    sigma_w = self_consistent_born(energy + w) if w else sigma_e
    gr = propagator(kx + q / 2, ky, energy + w, sigma_w)
    ga = propagator(kx - q / 2, ky, energy, sigma_e.conj())
    return gr, ga


# Ward identity at finite wave number and frequency
q_w, w_w = 0.3, 0.2
gr, ga = shifted_pair(q_w, w_w)
source = -w_w + band(kx + q_w / 2, ky) - band(kx - q_w / 2, ky)
ward_error = np.abs(ladder(gr * ga, source) - (gr - ga)).max()
assert ward_error < 1e-6

# current response with ladder vertex -> diffusion constant
g0 = propagator(kx, ky, energy, sigma_e)
dos = -g0.imag.mean() / np.pi
vx = 2 * np.sin(kx)
k_ra = (vx * ladder(np.abs(g0)**2 + 0j, vx)).mean().real
k_rr = (vx * ladder(g0**2, vx)).mean().real
d_lat = (k_ra - k_rr) / (2 * np.pi * dos)
d_lat_bare = (vx**2 * (np.abs(g0)**2 - (g0**2).real)).mean() / (2*np.pi*dos)

# density response at small q must show the pole with that same constant
q_s = 0.02
pole_errors = []
for w_s in (0.0, d_lat * q_s**2, 3 * d_lat * q_s**2):
    gr, ga = shifted_pair(q_s, w_s)
    s_num = ladder(gr * ga, 1.0).mean()
    s_pole = 2 * np.pi * dos / (d_lat * q_s**2 - 1j * w_s)
    pole_errors.append(abs(s_num / s_pole - 1))
    if w_s == 0:
        d_from_density = (2 * np.pi * dos / s_num).real / q_s**2
assert max(pole_errors) < 0.01
assert abs(d_lat_bare / d_lat - 1) > 0.02   # the vertex matters here

# false gap when the self-energy uses the bare propagator
w_tiny = 1e-4
gr, ga = shifted_pair(0.0, w_tiny)
gap_consistent = (2 * np.pi * dos / ladder(gr * ga, 1.0).mean()).real
fine = 2 * np.pi * np.arange(600) / 600
fx, fy = np.meshgrid(fine, fine, indexing="ij")
bare_width = 0.05
g_bare = 1 / (energy + 1j * bare_width - band(fx, fy))
sigma_bare = np.array([w_site * g_bare.mean(),
                       2 * w_neighbor * (g_bare * np.cos(fx)).mean()])
g_b = propagator(kx, ky, energy, sigma_bare)
dos_b = -g_b.imag.mean() / np.pi
gap_bare = (2*np.pi*dos_b / ladder(np.abs(g_b)**2 + 0j, 1.0).mean()).real
assert abs(gap_consistent) < 1e-6 and abs(gap_bare) > 1e-3

# ---------- SI example: model two-dimensional electron gas ----------
density, mass_ratio, tau, corr_len = 3e15, 0.07, 1e-12, 10e-9
mass = mass_ratio * const.m_e
k_f = np.sqrt(2 * np.pi * density)
v_f = const.hbar * k_f / mass
path = v_f * tau
a = (k_f * corr_len)**2           # W(theta) ~ exp(a cos theta)
n_ang = 96
phi = 2 * np.pi * (np.arange(n_ang) + 0.5) / n_ang
norm = np.exp(a * np.cos(phi)).mean()
mean_cos = (np.exp(a * np.cos(phi)) * np.cos(phi)).mean() / norm
ratio = 1 / (1 - mean_cos)        # tau_tr / tau
tau_tr = ratio * tau
diff = v_f**2 * tau_tr / 2
dos_si = mass / (2 * np.pi * const.hbar**2)
conductivity = 2 * const.e**2 * dos_si * diff
assert abs(conductivity / (density*const.e**2*tau_tr/mass) - 1) < 1e-10

# density ladder on the Fermi circle, rates in units of 1/tau
full_kernel = np.exp(a * np.cos(phi[:, None] - phi)) / norm / n_ang
flat_kernel = np.ones((n_ang, n_ang)) / n_ang


def inverse_response(ql, wt, kernel):
    """2 pi N / S from direct solution of the angular integral equation."""
    mat = np.diag(1 - 1j * wt + 1j * ql * np.cos(phi)) - kernel
    return 1 / np.linalg.solve(mat, np.ones(n_ang)).mean()


def continued_fraction(ql, wt):
    c = 1 - 1j * wt
    for m in range(60, 0, -1):
        c = 1 - ive(m, a) / ive(0, a) - 1j * wt + ql**2 / 4 / c
    return -1j * wt + ql**2 / 2 / c


for ql, wt in ((0.05, 0.02), (0.4, 0.1), (1.0, 0.5)):
    assert abs(inverse_response(ql, wt, full_kernel)
               - continued_fraction(ql, wt)) < 1e-9

q_small, q_large = 1e5, 1e6
rate_small = inverse_response(q_small * path, 0, full_kernel).real / tau
rate_large = inverse_response(q_large * path, 0, full_kernel).real / tau
rate_flat = inverse_response(q_small * path, 0, flat_kernel).real / tau
rate_none = inverse_response(q_small * path, 0, 0 * flat_kernel).real / tau
rate_weak = inverse_response(0, 0, 0.9 * full_kernel).real / tau
assert abs(rate_small / (diff * q_small**2) - 1) < 0.01
assert abs(rate_flat / (v_f**2 * tau / 2 * q_small**2) - 1) < 0.01
assert abs(rate_none * tau - 1) < 0.01
assert abs(rate_weak * tau - 0.1) < 1e-9
w_test = diff * q_small**2 * tau
pole_value = diff * q_small**2 * tau - 1j * w_test
assert abs(inverse_response(q_small * path, w_test, full_kernel)
           / pole_value - 1) < 0.01

# ---------- continuum with full radial momentum integrals ----------
# units: k_F = mass = hbar = 1, so v = 1 and l = tau = k_F l
scale, k_max, n_rad = 0.02, 6.0, 700
u_lo, u_hi = -np.arcsinh(1 / scale), np.arcsinh((k_max - 1) / scale)
nodes, wts = np.polynomial.legendre.leggauss(n_rad)
u = 0.5 * (u_hi - u_lo) * nodes + 0.5 * (u_hi + u_lo)
k = 1 + scale * np.sinh(u)
measure = 0.5*(u_hi - u_lo) * wts * scale * np.cosh(u) * k / (2 * np.pi)


def harmonic(m, p, pp):
    """Angular harmonic m of exp(-a |p - p'|^2 / 2)."""
    return np.exp(-a * (p - pp)**2 / 2) * ive(m, a * p * pp)


w0_mat, w1_mat = (harmonic(m, k[:, None], k[None, :]) for m in (0, 1))
w0_row, w1_row = harmonic(0, 1.0, k), harmonic(1, 1.0, k)


def continuum(kfl):
    strength = 1 / (kfl * ive(0, a))
    sigma, en = np.full(n_rad, -0.5j / kfl), 0.5
    for _ in range(300):
        g = 1 / (en - k**2 / 2 - sigma)
        mg = measure * g
        new = strength * (w0_mat @ mg.real + 1j * (w0_mat @ mg.imag))
        en_new = 0.5 + strength * (w0_row @ mg.real)
        change = np.abs(new - sigma).max() + abs(en_new - en)
        sigma, en = 0.3 * sigma + 0.7 * new, 0.3 * en + 0.7 * en_new
        if change < 1e-12:
            break
    assert change < 1e-10
    g = 1 / (en - k**2 / 2 - sigma)
    dos_c = -(measure * g.imag).sum() / np.pi
    ra, rr = np.abs(g)**2, g**2
    eye = np.eye(n_rad)
    vert_ra = np.linalg.solve(eye - strength * w1_mat * (measure * ra), k)
    vert_rr = np.linalg.solve(eye - strength * w1_mat * (measure * rr), k)
    gamma = 1 + strength * (w1_row * measure * ra) @ vert_ra
    current = (measure * k / 2 * (ra * vert_ra - (rr * vert_rr).real)).sum()
    return gamma, current / (2 * np.pi * dos_c)


kfl_example = k_f * path
kfl_list = [0.5 * kfl_example, kfl_example, 8 * kfl_example]
continuum_data = [continuum(x) for x in kfl_list]
dev_d = [abs(d / (x * ratio / 2) - 1)
         for x, (_, d) in zip(kfl_list, continuum_data)]
dev_g = [abs(g / ratio - 1) for g, _ in continuum_data]
assert dev_d[-1] < 0.05 and dev_d[-1] < 0.5 * dev_d[0]
assert dev_g[-1] < 0.05 and dev_g[-1] < 0.5 * dev_g[0]

# ---------- output ----------
print("LATTICE TEST (hopping t = 1, lattice constant = 1, hbar = 1)")
print(f"on-site, neighbor correlator: {w_site}, {w_neighbor} t^2")
print(f"energy: {energy} t; density of states: {dos:.5f} per t per site")
print(f"Ward identity, q = {q_w}, w = {w_w} t: max error {ward_error:.1e} /t")
print(f"D from current response, with ladder: {d_lat:.5f} t")
print(f"D from current response, bare bubble: {d_lat_bare:.5f} t")
print(f"D from density response at q = {q_s}: {d_from_density:.5f} t")
print(f"largest relative error of pole form: {max(pole_errors):.1e}")
print(f"false gap, self-consistent Born: {gap_consistent:.1e} t")
print(f"false gap, Born with bare G (width {bare_width} t): {gap_bare:.4f} t")
print("MODEL ELECTRON GAS")
print(f"density: {density:.1e} m^-2; mass: {mass_ratio} m_e")
print(f"tau: {tau*1e12:.3f} ps; correlation length b: {corr_len*1e9:.1f} nm")
print(f"k_F: {k_f:.4e} m^-1; v_F: {v_f:.4e} m/s")
print(f"l = v_F tau: {path*1e9:.2f} nm; k_F l: {kfl_example:.3f}")
print(f"a = (k_F b)^2: {a:.4f}; mean cos(theta): {mean_cos:.4f}")
print(f"tau_tr/tau: {ratio:.4f}; tau_tr: {tau_tr*1e12:.4f} ps")
print(f"l_tr = v_F tau_tr: {v_f*tau_tr*1e9:.1f} nm")
print(f"D = v_F^2 tau_tr/2: {diff:.5f} m^2/s = {diff*1e4:.1f} cm^2/s")
print(f"D if tau were used: {v_f**2*tau/2:.5f} m^2/s")
print(f"conductivity (two spins): {conductivity*1e3:.3f} mS")
print("STATIC INVERSE RESPONSE 2 pi N/S (a rate)")
for q_si, rate in ((q_small, rate_small), (q_large, rate_large)):
    print(f"q = {q_si:.0e} m^-1, q l_tr = {q_si*v_f*tau_tr:.4f}:")
    print(f"  full ladder {rate:.4e} s^-1; D q^2 {diff*q_si**2:.4e} s^-1")
print(f"isotropic rung only, q = {q_small:.0e} m^-1: {rate_flat:.4e} s^-1")
print(f"no ladder, q = {q_small:.0e} m^-1: {rate_none:.4e} s^-1")
print(f"rung 10% too weak, q = 0: {rate_weak:.4e} s^-1")
print("CONTINUUM, FULL MOMENTUM INTEGRALS (ratios to weak-disorder value)")
for x, (g, d) in zip(kfl_list, continuum_data):
    print(f"k_F l = {x:.2f}: vertex {g:.4f}, vertex ratio {g/ratio:.4f},"
          f" D ratio {d/(x*ratio/2):.4f}")
print("OK")
```

Running it gives:

```
LATTICE TEST (hopping t = 1, lattice constant = 1, hbar = 1)
on-site, neighbor correlator: 1.5, 0.25 t^2
energy: -1.5 t; density of states: 0.12627 per t per site
Ward identity, q = 0.3, w = 0.2 t: max error 2.0e-13 /t
D from current response, with ladder: 2.62185 t
D from current response, bare bubble: 2.20486 t
D from density response at q = 0.02: 2.62118 t
largest relative error of pole form: 1.3e-03
false gap, self-consistent Born: -9.2e-10 t
false gap, Born with bare G (width 0.05 t): -0.0443 t
MODEL ELECTRON GAS
density: 3.0e+15 m^-2; mass: 0.07 m_e
tau: 1.000 ps; correlation length b: 10.0 nm
k_F: 1.3729e+08 m^-1; v_F: 2.2706e+05 m/s
l = v_F tau: 227.06 nm; k_F l: 31.174
a = (k_F b)^2: 1.8850; mean cos(theta): 0.6779
tau_tr/tau: 3.1051; tau_tr: 3.1051 ps
l_tr = v_F tau_tr: 705.0 nm
D = v_F^2 tau_tr/2: 0.08004 m^2/s = 800.4 cm^2/s
D if tau were used: 0.02578 m^2/s
conductivity (two spins): 3.750 mS
STATIC INVERSE RESPONSE 2 pi N/S (a rate)
q = 1e+05 m^-1, q l_tr = 0.0705:
  full ladder 7.9998e+08 s^-1; D q^2 8.0043e+08 s^-1
q = 1e+06 m^-1, q l_tr = 0.7050:
  full ladder 7.5900e+10 s^-1; D q^2 8.0043e+10 s^-1
isotropic rung only, q = 1e+05 m^-1: 2.5775e+08 s^-1
no ladder, q = 1e+05 m^-1: 1.0003e+12 s^-1
rung 10% too weak, q = 0: 1.0000e+11 s^-1
CONTINUUM, FULL MOMENTUM INTEGRALS (ratios to weak-disorder value)
k_F l = 15.59: vertex 2.9999, vertex ratio 0.9661, D ratio 0.9817
k_F l = 31.17: vertex 3.0499, vertex ratio 0.9822, D ratio 0.9892
k_F l = 249.39: vertex 3.0979, vertex ratio 0.9977, D ratio 0.9985
OK
```
